# Light-Hole Share of Near-Threshold Indirect Absorption in Silicon: verification in Python

```python
"""Light-hole share of near-threshold indirect absorption in silicon.

Result under test: for equal, constant matrix elements and parabolic bands,
    J_i(x) = (m_i m_c)^(3/2) x^2 / (16 pi^3)
    share  = m_l^(3/2) / (m_l^(3/2) + m_h^(3/2))
J_i : electron-hole pair density per spin and conduction valley (Hartree atomic units)
x   : photon energy - gap +/- phonon energy (excess energy)
m_h, m_l : heavy- and light-hole masses; m_c : electron density-of-states mass
Material values for silicon are rough typical ones.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
KB_EV = const.k / const.e
pi = np.pi

m_h, m_l = 0.49, 0.16
m_long, m_trans = 0.92, 0.19
m_c = (m_long * m_trans**2) ** (1 / 3)
gap_eV, phonon_eV, temperature = 1.12, 0.058, 300.0
split_eV, m_split = 0.044, 0.23
gamma_si = (4.285, 0.339, 1.446)
permittivity = 11.7
direct_gap_eV = 3.4
gap_slope_eV = -0.27e-3
hot_temperature = 350.0


def photon_eV(wavelength_nm):
    return const.h * const.c / (wavelength_nm * 1e-9) / const.e


def share_formula(ratio=1.0):
    return ratio * m_l**1.5 / (ratio * m_l**1.5 + m_h**1.5)


def pair_density(m_hole, x):
    return (m_hole * m_c) ** 1.5 * x**2 / (16 * pi**3)


def dos(mass, energy):
    return mass**1.5 * np.sqrt(energy) / (np.sqrt(2) * pi**2)


photon = photon_eV(1150.0)
excess_eV = photon - gap_eV + phonon_eV
emission_excess_eV = photon - gap_eV - phonon_eV
x = excess_eV / HARTREE_EV
assert excess_eV > 0 > emission_excess_eV
share = share_formula()

# ---- Convolution of the two densities of states by quadrature
for mass in (m_h, m_l):
    numeric = quad(lambda t: dos(mass, x * np.sin(t)**2)
                   * dos(m_c, x * np.cos(t)**2)
                   * 2 * x * np.sin(t) * np.cos(t), 0, pi / 2,
                   epsabs=0, epsrel=1e-10)[0]
    assert abs(numeric / pair_density(mass, x) - 1) < 1e-8

# ---- Explicit count of states on the k lattice of a periodic cube
box = 2 * pi * 30 / np.sqrt(2 * m_h * x)
volume = box**3


def lattice_energies(masses, limit):
    """Sorted energies below limit for k = 2 pi n / box."""
    axes = []
    for mass in masses:
        n_max = int(np.sqrt(2 * mass * limit) * box / (2 * pi)) + 1
        k = 2 * pi * np.arange(-n_max, n_max + 1) / box
        axes.append(k**2 / (2 * mass))
    e = (axes[0][:, None, None] + axes[1][None, :, None]
         + axes[2][None, None, :]).ravel()
    return np.sort(e[e <= limit])


electrons = lattice_energies((m_trans, m_trans, m_long), 1.1 * x)
holes = {m: lattice_energies((m, m, m), 1.1 * x) for m in (m_h, m_l)}


def pairs_below(mass, limit):
    e = electrons[electrons <= limit]
    return int(np.searchsorted(holes[mass], limit - e, side="right").sum())


def counted_density(mass, centre):
    """Mean pair density in a window of +/- 10 percent about centre."""
    number = pairs_below(mass, 1.1 * centre) - pairs_below(mass, 0.9 * centre)
    return number / (0.2 * centre * volume**2)


counted = {m: counted_density(m, x) for m in (m_h, m_l)}
window_factor = 1 + 0.1**2 / 3  # mean of x^2 over the window / centre^2
for mass in (m_h, m_l):
    # finite lattice: allow a deviation of up to 1.5 percent
    assert abs(counted[mass] / window_factor / pair_density(mass, x) - 1) < 0.015
power_ratio = counted[m_h] / counted_density(m_h, x / 2)
assert abs(power_ratio - 4) < 0.1
share_counted = counted[m_l] / (counted[m_l] + counted[m_h])
assert abs(share_counted - share) < 0.003

# ---- Contrast: vertical transitions, one common k for electron and hole
reduced = {m: m * m_c / (m + m_c) for m in (m_h, m_l)}
share_vertical = reduced[m_l]**1.5 / (reduced[m_l]**1.5 + reduced[m_h]**1.5)
k_axis = 2 * pi * np.arange(-30, 31) / box
k_squared = (k_axis[:, None, None]**2 + k_axis[None, :, None]**2
             + k_axis[None, None, :]**2)
vertical = {m: np.count_nonzero(k_squared / (2 * m) + k_squared / (2 * m_c) <= x)
            for m in (m_h, m_l)}
vertical_counted = vertical[m_l] / (vertical[m_l] + vertical[m_h])
assert abs(vertical_counted - share_vertical) < 0.01
share_linear = m_l / (m_l + m_h)

# ---- Six-band valence Hamiltonian: warping, nonparabolicity, split-off band
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
orbital = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orbital[a, b, c], orbital[a, c, b] = -1j, 1j
l_dot_sigma = sum(np.kron(sigma[a], orbital[a]) for a in range(3))


def six_band_shares(gammas, splitting, excess, n_radial=240):
    """Shares of the heavy, light and split-off bands in the pair density."""
    g1, g2, g3 = gammas
    softest = min(g1 + g2 - 3 * g3, g1 - 2 * g3, g1 - 2 * g2)
    k_max = 1.02 * np.sqrt(2 * excess / softest)
    k = (np.arange(n_radial) + 0.5) * k_max / n_radial
    nodes, weights = np.polynomial.legendre.leggauss(14)
    nodes, weights = (nodes + 1) / 2, weights / 2
    total = np.zeros(3)
    for cos_t, w_t in zip(nodes, weights):
        sin_t = np.sqrt(1 - cos_t**2)
        for u, w_p in zip(nodes, weights):
            phi = u * pi / 4
            d = np.array([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t])
            kinetic = 1.5 * g3 * 2 * np.outer(d, d)
            np.fill_diagonal(kinetic, 0.5 * ((g1 + 4 * g2) * d**2
                                             + (g1 - 2 * g2) * (1 - d**2)))
            h = (k[:, None, None]**2 * np.kron(np.eye(2), kinetic)
                 + splitting / 3 * (np.eye(6) - l_dot_sigma))
            e = np.linalg.eigvalsh(h)[:, ::2]
            assert e[-1, 0] >= excess  # the k range holds every open state
            open_part = np.sqrt(np.clip(excess - e, 0, None))
            total += w_t * w_p * (k[:, None]**2 * open_part).sum(axis=0)
    return total / total.sum()


g1_s = (1 / m_h + 1 / m_l) / 2
g_s = (1 / m_l - 1 / m_h) / 4
spherical = six_band_shares((g1_s, g_s, g_s), 100.0, x)
assert abs(spherical[1] - share) < 1e-3 and spherical[2] == 0
split = split_eV / HARTREE_EV
warped_edge = six_band_shares(gamma_si, split, 1e-4 / HARTREE_EV)
warped_here = six_band_shares(gamma_si, split, x)

photon_b = photon_eV(1064.0)
excess_b_eV = photon_b - gap_eV + phonon_eV
assert excess_b_eV > split_eV > excess_eV
assert photon_b - gap_eV - phonon_eV < 0
warped_b = six_band_shares(gamma_si, split, excess_b_eV / HARTREE_EV)
weight_split = m_split**1.5 * (1 - split_eV / excess_b_eV)**2
total_b = m_h**1.5 + m_l**1.5 + weight_split

# ---- Electron-hole attraction: isotropic hydrogen-like pairs, with the
# heavy and light bands uncoupled and the electron mass averaged (an estimate)
def contact_continuum(mu, eps, energy):
    """Relative-motion density at zero separation, energy > 0."""
    rydberg = mu / (2 * eps**2)
    z = 2 * pi * np.sqrt(rydberg / energy)
    return dos(mu, energy) * z / (-np.expm1(-z))


def pair_density_coulomb(m_hole, eps, excess):
    mu, m_total = m_hole * m_c / (m_hole + m_c), m_hole + m_c
    rydberg, radius = mu / (2 * eps**2), eps / mu
    free = quad(lambda t: contact_continuum(mu, eps, excess * np.sin(t)**2)
                * dos(m_total, excess * np.cos(t)**2)
                * 2 * excess * np.sin(t) * np.cos(t), 0, pi / 2,
                epsabs=0, epsrel=1e-9)[0]
    n = np.arange(1, 2001)
    bound = (dos(m_total, excess + rydberg / n**2) / (pi * radius**3 * n**3)).sum()
    return free + bound


for mass in (m_h, m_l):
    no_attraction = pair_density_coulomb(mass, 1e7, x)
    assert abs(no_attraction / pair_density(mass, x) - 1) < 1e-4
    # bound levels must join the continuum smoothly at zero energy
    mu = reduced[mass]
    ryd, n_high = mu / (2 * permittivity**2), 400
    spacing = ryd * (1 / (n_high - 0.5)**2 - 1 / (n_high + 0.5)**2)
    bound_density = (mu / permittivity)**3 / (pi * n_high**3) / spacing
    edge = contact_continuum(mu, permittivity, 1e-6 * ryd)
    assert abs(bound_density / edge - 1) < 1e-4
coulomb = {m: pair_density_coulomb(m, permittivity, x) for m in (m_h, m_l)}
gain = {m: coulomb[m] / pair_density(m, x) for m in (m_h, m_l)}
share_coulomb = coulomb[m_l] / (coulomb[m_l] + coulomb[m_h])
rydberg_meV = {m: reduced[m] / (2 * permittivity**2) * HARTREE_EV * 1e3
               for m in (m_h, m_l)}

# ---- Temperature of use and energy denominator
def phonon_number(t):
    return 1 / np.expm1(phonon_eV / (KB_EV * t))


hot_excess_eV = excess_eV - gap_slope_eV * (hot_temperature - temperature)
hot_factor = ((hot_excess_eV / excess_eV)**2
              * phonon_number(hot_temperature) / phonon_number(temperature))
denominator_change = excess_eV / (direct_gap_eV - photon)

print("INPUTS (silicon values rough)")
print(f"heavy, light hole mass: {m_h}, {m_l} electron masses")
print(f"electron mass long., transv.: {m_long}, {m_trans} electron masses")
print(f"electron density-of-states mass: {m_c:.4f} electron masses")
print(f"gap: {gap_eV} eV; phonon: {phonon_eV*1e3:.0f} meV; T: {temperature:.0f} K")
print("MAIN RESULT at 1150 nm")
print(f"photon energy: {photon:.4f} eV")
print(f"excess energy, phonon absorption: {excess_eV*1e3:.1f} meV = {x:.4e} Ha")
print(f"excess energy, phonon emission: {emission_excess_eV*1e3:.1f} meV (closed)")
print(f"m^(3/2), heavy and light: {m_h**1.5:.4f}, {m_l**1.5:.4f}")
print(f"pair density J heavy: {pair_density(m_h, x):.4e} a.u.")
print(f"pair density J light: {pair_density(m_l, x):.4e} a.u.")
print(f"ratio J light / J heavy: {(m_l/m_h)**1.5:.4f}")
print(f"light-hole share, formula: {100*share:.2f} percent")
print("CHECK BY COUNTING k POINTS")
print(f"J heavy, counted: {counted[m_h]:.4e} a.u.")
print(f"J light, counted: {counted[m_l]:.4e} a.u.")
print(f"light-hole share, counted: {100*share_counted:.2f} percent")
print(f"counted J(x)/J(x/2), heavy: {power_ratio:.3f}")
print(f"share, spherical six-band limit: {100*spherical[1]:.2f} percent")
print("WRONG ROADS")
print(f"share if weighted by mass: {100*share_linear:.1f} percent")
print(f"share if transitions were vertical: {100*share_vertical:.1f} percent")
print(f"vertical share, counted: {100*vertical_counted:.1f} percent")
print("SENSITIVITY AND NEGLECTED EFFECTS")
for r in (0.5, 2.0):
    print(f"share for an arbitrary |M|^2 light/heavy = {r}: {100*share_formula(r):.1f} percent")
print(f"six-band gamma1, gamma2, gamma3: {gamma_si}")
print(f"split-off: {split_eV*1e3:.0f} meV, mass {m_split} electron masses")
print(f"six-band light share, 0.1 meV excess: {100*warped_edge[1]:.1f} percent")
print(f"six-band light share, 1150 nm: {100*warped_here[1]:.1f} percent")
print(f"1064 nm: photon {photon_b:.4f} eV, excess {excess_b_eV*1e3:.1f} meV")
print(f"1064 nm parabolic light share: {100*m_l**1.5/total_b:.1f} percent")
print(f"1064 nm parabolic split-off share: {100*weight_split/total_b:.1f} percent")
print(f"1064 nm six-band light share: {100*warped_b[1]:.1f} percent")
print(f"1064 nm six-band split-off share: {100*warped_b[2]:.1f} percent")
print(f"relative permittivity: {permittivity}")
print(f"pair binding heavy, light (uncoupled bands): {rydberg_meV[m_h]:.1f}, {rydberg_meV[m_l]:.1f} meV")
print(f"attraction gain heavy, light (uncoupled bands): {gain[m_h]:.2f}, {gain[m_l]:.2f}")
print(f"light share with attraction (uncoupled bands): {100*share_coulomb:.1f} percent")
print(f"direct gap at Gamma: {direct_gap_eV} eV")
print(f"excess / energy denominator: {100*denominator_change:.2f} percent")
print(f"gap slope: {gap_slope_eV*1e3:.2f} meV/K")
print(f"phonon number at 300 K, 350 K: {phonon_number(300):.3f}, {phonon_number(350):.3f}")
print(f"excess energy at 350 K: {hot_excess_eV*1e3:.1f} meV")
print(f"absorption at 350 K / 300 K, free pairs without attraction: {hot_factor:.2f}")
print("all assertions hold")
```

Running it gives:

```
INPUTS (silicon values rough)
heavy, light hole mass: 0.49, 0.16 electron masses
electron mass long., transv.: 0.92, 0.19 electron masses
electron density-of-states mass: 0.3214 electron masses
gap: 1.12 eV; phonon: 58 meV; T: 300 K
MAIN RESULT at 1150 nm
photon energy: 1.0781 eV
excess energy, phonon absorption: 16.1 meV = 5.9253e-04 Ha
excess energy, phonon emission: -99.9 meV (closed)
m^(3/2), heavy and light: 0.3430, 0.0640
pair density J heavy: 4.4237e-11 a.u.
pair density J light: 8.2542e-12 a.u.
ratio J light / J heavy: 0.1866
light-hole share, formula: 15.72 percent
CHECK BY COUNTING k POINTS
J heavy, counted: 4.4387e-11 a.u.
J light, counted: 8.2830e-12 a.u.
light-hole share, counted: 15.73 percent
counted J(x)/J(x/2), heavy: 3.999
share, spherical six-band limit: 15.72 percent
WRONG ROADS
share if weighted by mass: 24.6 percent
share if transitions were vertical: 29.0 percent
vertical share, counted: 28.9 percent
SENSITIVITY AND NEGLECTED EFFECTS
share for an arbitrary |M|^2 light/heavy = 0.5: 8.5 percent
share for an arbitrary |M|^2 light/heavy = 2.0: 27.2 percent
six-band gamma1, gamma2, gamma3: (4.285, 0.339, 1.446)
split-off: 44 meV, mass 0.23 electron masses
six-band light share, 0.1 meV excess: 14.1 percent
six-band light share, 1150 nm: 12.1 percent
1064 nm: photon 1.1653 eV, excess 103.3 meV
1064 nm parabolic light share: 14.4 percent
1064 nm parabolic split-off share: 8.2 percent
1064 nm six-band light share: 11.5 percent
1064 nm six-band split-off share: 1.8 percent
relative permittivity: 11.7
pair binding heavy, light (uncoupled bands): 19.3, 10.6 meV
attraction gain heavy, light (uncoupled bands): 83.08, 34.34
light share with attraction (uncoupled bands): 7.2 percent
direct gap at Gamma: 3.4 eV
excess / energy denominator: 0.69 percent
gap slope: -0.27 meV/K
phonon number at 300 K, 350 K: 0.119, 0.171
excess energy at 350 K: 29.6 meV
absorption at 350 K / 300 K, free pairs without attraction: 4.87
all assertions hold
```
